# Caroli current through an Al/Al₂O₃/Al barrier: which surface function enters the self-energy

## Model and conventions

Electrons move along a chain of sites that stands for one conserved transverse mode of an Al/Al₂O₃/Al stack. The metal is in its normal state, the electrons do not interact, and both spin directions conduct alike.

- The device C is the oxide, with $N=6$ sites. Leads L and R are semi-infinite metal chains.
- Neighbouring sites are coupled by $-t$, also across the interfaces unless another value is named. Metal sites have energy 0 and oxide sites have energy $U$.
- The oxide is one corundum cell thick along $c$, with $c=$ 12.991 Å (compiled value, Lallet 2009). The site spacing is $a=c/6$.
- The mass is assumed to be the free-electron mass $m_e$ everywhere. The finite-difference form of the kinetic energy then gives $t=\hbar^2/(2m_ea^2)=$ 0.813 eV.
- The Fermi level is assumed to lie at the centre of the metal band, $E=0$. The bottom of the oxide band is assumed to lie $\phi=$ 1.5 eV higher, so $U=\phi+2t=$ 3.13 eV.

Retarded functions contain $E+i0^+$. The other conventions are

$$\Gamma=i(\Sigma^R-\Sigma^A),\qquad G^>-G^<=G^R-G^A,\qquad G^<_{nl}(\tau,\tau')=i\langle c_l^\dagger(\tau')c_n(\tau)\rangle .$$

The block $h_\alpha$ of the Hamiltonian has lead sites of $\alpha$ as rows and device sites as columns. The isolated lead has the function $g_\alpha=(E-H_\alpha)^{-1}$. The particle current $I_\alpha$ is positive when electrons leave lead $\alpha$, and $e>0$.

**One formula for the transmission.** Suppose each end site of the oxide carries a self-energy $t\sigma$. Define $\kappa$ and $S_n$ by

$$2\cosh\kappa=\frac{U-E}{t},\qquad S_n=\frac{\sinh[(n+1)\kappa]}{\sinh\kappa}.$$

Expanding the determinant of $E-H_C-\Sigma$ about its two end sites gives

$$|G_{1N}|=\frac{1}{t|D|},\qquad D=S_N+2\sigma S_{N-1}+\sigma^2S_{N-2}.$$

With $\Gamma=-2t\,\mathrm{Im}\,\sigma$ at each end, the trace $\mathrm{Tr}[\Gamma_LG^R\Gamma_RG^A]$ becomes

$$T=\frac{4(\mathrm{Im}\,\sigma)^2}{|D|^2}. \tag{1}$$

Write $x=e^{-\kappa}$. At the Fermi level $x=$ 0.280. For a thick oxide, meaning $x^{2N}\to0$, $S_n\to x^{-n}/(1-x^2)$ and

$$T\to\frac{4(\mathrm{Im}\,\sigma)^2\,x^{2N}(1-x^2)^2}{|1+\sigma x|^4}. \tag{2}$$

What remains is to choose $\sigma$.

## A wrong attempt

**This attempt is wrong, and so is its result.** A bar marks each quantity that it spoils.

The attempt reasons that the metal touches the oxide in the finished stack, so the metal's end site should be described as it is there. It therefore takes the end-site element $G_{LL}$ of the complete, coupled structure and sets

$$\bar\Sigma_L=h_L^\dagger\,G_{LL}\,h_L,\qquad \bar\Sigma_L^<=if_L\bar\Gamma_L. \tag{W}$$

At $E=0$ the rest of the metal contributes $-it$ to the inverse function with a minus sign, that is, $+it$. The oxide side contributes $-t^2g_b$, where $g_b$ is the end function of the oxide with the right lead attached. For a thick oxide $g_b$ obeys $g_b=1/(-U-t^2g_b)$, whose decaying solution is $g_b=-x/t$. Hence

$$G_{LL}=\frac{1}{t(i+x)},\qquad \bar\sigma=\frac{1}{i+x}.$$

Here $\mathrm{Im}\,\bar\sigma=-1/(1+x^2)$ and $|1+\bar\sigma x|^2=(1+4x^2)/(1+x^2)$. Equation (2) then yields the wrong answer

$$\bar T=\frac{4x^{2N}(1-x^2)^2}{(1+4x^2)^2}\qquad\text{(wrong)}.$$

Inverting the six-site matrix with the coupled end function gives $\bar T=$ 4.66 × 10⁻⁷, which is also wrong.

The value lies between 0 and 1 and falls exponentially with oxide thickness. Neither property exposes the mistake.

## The symptom

**Move the cut.** The border between "lead" and "device" is a bookkeeping choice. Counting one metal site on each side as part of the device changes no term of the Hamiltonian, so the transmission must stay the same.

Repeat the attempt with this eight-site device. The coupled end function now belongs to the next metal site. Seen from there, the neighbouring metal site with the oxide behind it has the end function $1/(0-t^2g_b)=1/(tx)$. The attempt therefore uses $\bar\sigma'=1/(i-1/x)$ on the added site.

Eliminating that site puts $-1/\bar\sigma'=1/x-i$ on the oxide. Equation (2) gives

$$\bar T'=\frac{4x^{2N}(1-x^2)^2}{(4+x^2)^2}\qquad\text{(wrong)}.$$

The matrix calculation gives $\bar T'=$ 4.84 × 10⁻⁸. Moving the border by one site per side has divided the result by 9.62, although the stack is unchanged.

**Remove the oxide.** Take two metal sites of an unbroken chain as the device. No site scatters, so $T=1$ at $E=0$. The coupled end function is that of an infinite chain, $G_{LL}=1/(2it)$, which gives $\bar\sigma=-i/2$. With $S_2=-1$, $S_1=0$ and $S_0=1$, the denominator is $D=-5/4$, and equation (1) gives $\bar T=16/25$. The attempt makes a perfect wire reflect.

## The faulty line

The faulty line is (W). It contains two errors.

**Excursions are counted twice.** The coupled lead function is

$$G_{LL}=g_L+g_Lh_LG_Ch_L^\dagger g_L .$$

Its second term describes an electron that enters the device, moves about there and returns. Inserting it into (W) gives

$$\bar\Sigma_L=\Sigma_L+\Sigma_LG_C\Sigma_L,\qquad \Sigma_L=h_L^\dagger g_Lh_L .$$

The inversion $(E-H_C-\Sigma)^{-1}$ already sums all repeated visits to the lead. The extra term feeds the device's own response into it once more.

**The occupation is wrong too.** An isolated lead in equilibrium has one Fermi function $f_L$. The end site of a coupled lead also receives electrons from the right. Its lesser function is linear in $f_L$ and $f_R$. The coefficient of $f_R$ is $iG^R_{LC}\Gamma_RG^A_{CL}$, and for $f_L=f_R=f$ the sum must be $ifA_{LL}$ with $A_{LL}=i(G^R_{LL}-G^A_{LL})$. Therefore

$$G_{LL}^<=if_LA_{LL}+i(f_R-f_L)\,G^R_{LC}\Gamma_RG^A_{CL}.$$

Under bias the second term is present whenever electrons can cross, so $if_L$ times the coupled spectral function is not the lesser function.

## The mended derivation

**1. Eliminate the leads.** The equations of motion for the blocks of $G$ are

$$(E-H_\alpha)G_{\alpha C}=h_\alpha G_C,\qquad (E-H_C)G_C-\sum_\alpha h_\alpha^\dagger G_{\alpha C}=1 .$$

The first contains $H_\alpha$ alone on its left side, so $G_{\alpha C}=g_\alpha h_\alpha G_C$ with the isolated function. Inserting this into the second gives

$$G_C^R=(E-H_C-\Sigma_L^R-\Sigma_R^R)^{-1},\qquad \Sigma_\alpha=h_\alpha^\dagger g_\alpha h_\alpha .$$

No expansion in $h_\alpha$ was made, so the coupling is included to all orders.

**2. Fill the leads.** In the partitioned scheme the leads start decoupled, each in equilibrium with its own $f_\alpha$. The fluctuation-dissipation theorem holds for each isolated lead:

$$g_\alpha^<=if_\alpha\,i(g_\alpha^R-g_\alpha^A),\qquad \Sigma_\alpha^<=if_\alpha\Gamma_\alpha,\qquad \Sigma_\alpha^>=-i(1-f_\alpha)\Gamma_\alpha .$$

**3. Write the current.** The rate $-d\langle N_\alpha\rangle/d\tau$ follows from the commutator of $N_\alpha$ with the coupling. In a steady state, per spin,

$$I_\alpha=\int\frac{dE}{h}\,\mathrm{Tr}\left[h_\alpha G^<_{C\alpha}-h_\alpha^\dagger G^<_{\alpha C}\right].$$

On the Keldysh contour $G_{C\alpha}=G_Ch_\alpha^\dagger g_\alpha$ and $G_{\alpha C}=g_\alpha h_\alpha G_C$. Langreth's rule $(AB)^<=A^RB^<+A^<B^A$ turns the two traces into

$$\mathrm{Tr}[G_C^R\Sigma_\alpha^<+G_C^<\Sigma_\alpha^A]\quad\text{and}\quad \mathrm{Tr}[\Sigma_\alpha^RG_C^<+\Sigma_\alpha^<G_C^A].$$

Their difference is $\mathrm{Tr}[\Sigma_\alpha^<(G_C^R-G_C^A)-(\Sigma_\alpha^R-\Sigma_\alpha^A)G_C^<]$. Replace each retarded-minus-advanced difference by greater minus lesser. The terms $\Sigma_\alpha^<G_C^<$ cancel, leaving

$$I_\alpha=\int\frac{dE}{h}\,\mathrm{Tr}\left[\Sigma_\alpha^<G_C^>-\Sigma_\alpha^>G_C^<\right]. \tag{3}$$

**4. Drop interactions.** The self-energy then comes from the leads alone. At energies inside the lead bands, with no bound state there,

$$G_C^{<,>}=G_C^R(\Sigma_L+\Sigma_R)^{<,>}G_C^A .$$

Outside the lead bands $\Sigma_\alpha^{<,>}=0$, and the integrand of (3) vanishes. Insert this for $\alpha=L$. The terms with $\Gamma_L$ twice cancel. Those with $\Gamma_L$ and $\Gamma_R$ carry the factor

$$f_L(1-f_R)-(1-f_L)f_R=f_L-f_R .$$

The electrical current, counted positive when electrons flow from left to right, is therefore, per spin,

$$\boxed{\,I=\frac{e}{h}\int dE\;\mathrm{Tr}\left[\Gamma_LG_C^R\Gamma_RG_C^A\right](f_L-f_R)\,}$$

**5. Apply it to the stack.** The end site of an isolated metal chain sees the same chain behind it, so $g=1/(E-t^2g)$. The retarded solution inside the band gives

$$\sigma=tg=\frac{E}{2t}-i\sqrt{1-\left(\frac{E}{2t}\right)^2}.$$

At the Fermi level $\sigma=-i$. The denominator becomes $D=2\cosh N\kappa-2i\sinh N\kappa/\sinh\kappa$, and equation (1) gives

$$T=\frac{1}{1+\sinh^2(N\kappa)\coth^2\kappa}\;\to\;\frac{4x^{2N}(1-x^2)^2}{(1+x^2)^2}\quad(x^{2N}\to0).$$

**6. Repeat the test that failed.** Put one metal site into the device on each side. Eliminating it produces the self-energy $t^2/(E-t^2g)=t^2g$, the one that was there before. The six-site device gives $T=$ 6.92 × 10⁻⁷, and the eight-site device gives 6.92 × 10⁻⁷. For the unbroken two-site wire, $\sigma=-i$ yields $D=-2$ and $T=1$.

## Size of the error in the stack

For a thick oxide, the wrong and right transmissions at the Fermi level have the ratio

$$\frac{\bar T}{T}=\left(\frac{1+x^2}{1+4x^2}\right)^2 .$$

The thickness has dropped out, so adding oxide layers does not cure the error.

For the current, take a temperature of 300 K and a bias of $V_b=$ 10 mV, with chemical potentials $\pm eV_b/2$. The model keeps all site energies at their zero-bias values. The integral runs over $|E|\le$ 30 $k_BT$, and a factor 2 accounts for spin. The coupled end function at energy $E$ is

$$\bar\sigma=\left[\frac1\sigma+\frac{S_{N-1}+\sigma S_{N-2}}{S_N+\sigma S_{N-1}}\right]^{-1}.$$

| Quantity, one transverse mode | Isolated lead (right) | Coupled lead (wrong) |
|---|---|---|
| Transmission at $E=0$, cut at the oxide | 6.92 × 10⁻⁷ | 4.66 × 10⁻⁷ |
| Transmission at $E=0$, cut one metal site further out | 6.92 × 10⁻⁷ | 4.84 × 10⁻⁸ |
| Current in A, cut at the oxide | 5.45 × 10⁻¹³ | 3.65 × 10⁻¹³ |

With the cut at the oxide, the slip lowers the transmission by 32.7 percent and the current by 33.0 percent. With the cut one site further out, it lowers the transmission by 93.0 percent. These figures belong to the model and its assumed parameters.

**Why a weak-coupling check misses the slip.** Let the hopping across both interfaces be $-w$ instead of $-t$. The right self-energy at $E=0$ is $-iw^2/t$, and the wrong one is $w^2/[t(i+y)]$ with $y=w^2x/t^2$. Equation (2) now gives

$$\frac{\bar T}{T}=\left(\frac{1+y^2}{1+4y^2}\right)^2=1-6y^2+\dots$$

| $w/t$ | $\bar T/T$ for a thick oxide |
|---|---|
| 1 | 0.673 |
| 1/2 | 0.971 |

The relative error starts at order $w^4$, so both versions share the leading tunnelling result. A comparison in the limit $w\to0$ cannot tell them apart. Moving the cut at full coupling can.